# Why fluorite FeSi2 is unstable: a band Jahn-Teller model

**Q.** Bulk FeSi$_2$ at room temperature is the orthorhombic semiconductor $\beta$-FeSi$_2$, whereas CoSi$_2$ keeps the cubic fluorite structure and is a metal. I am told that fluorite FeSi$_2$ has "too high a density of states at the Fermi level". Where does that high density come from?

**A.** I adopt the picture of d states that bond weakly to their surroundings; it is an assumption here, not a computed result. In fluorite FeSi$_2$ each Fe atom sits at the centre of a cube of eight Si atoms. Take a Si atom in direction $\mathbf n$, at polar angle $\theta$ and azimuth $\phi$. The sigma overlaps of the two $e_g$ orbitals with it are proportional to

$$F_{z^2}=\tfrac12(3\cos^2\theta-1),\qquad F_{x^2-y^2}=\tfrac{\sqrt3}{2}\sin^2\theta\cos2\phi .$$

Along a cube diagonal $\cos^2\theta=1/3$ and $\cos 2\phi=0$, so both vanish. These orbitals point between the Si atoms and keep only the weaker pi overlap. Weak overlap means slow hopping through the crystal and a narrow band, and a fixed number of states in a narrow energy range gives a high density of states.

The real states at the Fermi level are hybrids of Fe d and Si s and p. I shall represent them by an effective doublet, two orbitals per Fe. FeSi$_2$ has $8+2\times4=16$ valence electrons; I put 14 in lower bands and two in the doublet, which is then half filled. This is a model of the mechanism, not a band calculation of the compound. The $e_g$ character and the half filling are assumed: a rough tight-binding estimate with Harrison's universal parameters leaves the $e_g$ orbitals nearly full (3.6 to 3.8 of 4 electrons) and puts more $t_{2g}$ than $e_g$ weight at the Fermi level.

**Q.** Why should a distortion of the cage affect those orbitals, if they hardly see the Si atoms?

**A.** Through the pi overlap. Its amplitude is the angular gradient of $F$ divided by $\sqrt3$. For $z^2$ the gradient is $-3\cos\theta\sin\theta$. For $x^2-y^2$, at the azimuths of the cube corners, it is $\mp\sqrt3\sin\theta$. With $c=\cos^2\theta$ the squared pi amplitudes are therefore $3c(1-c)$ and $1-c$. Both equal $2/3$ at $c=1/3$, so the perfect cube leaves the doublet degenerate.

Now stretch the cage along $z$ by a fraction $s$, holding the strengths $e_\sigma$ and $e_\pi$ of the two interactions fixed. The eight Si atoms give

$$E_{z^2}-E_{x^2-y^2}=8e_\sigma\frac{(3c-1)^2}{4}+8e_\pi(1-c)(3c-1).$$

Since $c=(1+s)^2/[(1+s)^2+2]$, we have $3c-1\simeq 4s/3$. The sigma term is then of order $s^2$, while the pi term is linear:

$$E_{z^2}-E_{x^2-y^2}\simeq 8e_\pi\cdot\tfrac23\cdot\tfrac{4s}{3}=\tfrac{64}{9}e_\pi s .$$

For $e_\pi=0.3\,e_\sigma$, the full cage matrix, which stays diagonal by symmetry under this stretch, gives splittings of $0.00214\,e_\sigma$ at $s=0.1\%$ and $0.00427\,e_\sigma$ at $0.2\%$. They double with the stretch, as a linear coupling requires.

**Q.** So the doublet splits, one orbital goes down, and the energy falls. Isn't that simply the Jahn-Teller theorem?

**A.** It would be for an isolated ion with non-interacting electrons. Let the orbitals move to $\pm\Delta$, with $\Delta=gQ$, where $Q$ is the displacement of each Si atom and $g$ the coupling. The lattice pays

$$\tfrac12KQ^2=\frac{\Delta^2}{2\lambda},\qquad \lambda=\frac{g^2}{K},$$

per Fe. Two paired electrons on an isolated ion both take the lower orbital and gain $2\Delta$. A linear gain beats a quadratic cost at small $\Delta$, however stiff the lattice. This neglects the repulsion between the two electrons. In a real ion with two electrons in an $e_g$ doublet and exchange integral $J$, the ground state is an orbitally nondegenerate triplet with no Jahn-Teller effect; the lowest singlet lies $2J$ higher and gains only $2\Delta^2/J$ at small $\Delta$.

In a metal the electrons already occupy band states of both orbitals. Let $N$ be the density of states at the Fermi level per Fe, counting both spins and both orbitals, and suppose first that hopping does not mix the orbitals and is the same for both. Each orbital contributes $N/2$. Under a small splitting the lower orbital gains $(N/2)\Delta$ electrons and the upper loses as many, so the Fermi level stays put. The population difference is

$$P=n_{\rm lower}-n_{\rm upper}=N\Delta .$$

The electronic free energy obeys $dF_{\rm el}/d\Delta=-P$, because $\Delta$ multiplies the difference of the two populations in the Hamiltonian. Integrating and adding the elastic cost,

$$F(\Delta)-F(0)=\frac{\Delta^2}{2}\left(\frac1\lambda-N\right)+\dots$$

Now gain and cost are both quadratic, and there is a threshold: the cubic metal is locally unstable when $\lambda N>1$. That is what "Jahn-Teller-like" means here. At zero temperature, in the limit of vanishing bandwidth, $N\to\infty$, the threshold disappears and the isolated ion is recovered; at finite temperature the thermally averaged $N$ saturates at $1/k_BT$.

**Q.** Real d orbitals do mix as they hop. Does the density of states still control the softening?

**A.** It is replaced by a response $\chi$. Let $\tau_z$ be $+1$ on one orbital and $-1$ on the other, and let $\tau_{nm}$ be its matrix elements between the two bands at wave vector $\mathbf k$. The perturbation $\Delta\tau_z$ acts in two ways. It shifts the levels by $\Delta\tau_{nn}$, which changes their occupations by $f'_n\Delta\tau_{nn}$. It also mixes the states, which changes the expectation value of $\tau_z$ in state $n$ by $2\Delta\sum_{m\ne n}|\tau_{nm}|^2/(\varepsilon_n-\varepsilon_m)$. Multiplying the second change by $f_n$, summing over $n$, and averaging each term with its partner in which $n$ and $m$ are exchanged gives $d\langle\tau_z\rangle/d\Delta=-\chi$, with

$$\chi=2\Big\langle\sum_n(-f'_n)\tau_{nn}^2+\sum_{n\neq m}\frac{f_n-f_m}{\varepsilon_m-\varepsilon_n}|\tau_{nm}|^2\Big\rangle_{\mathbf k}.$$

The factor 2 is for spin. The chemical potential does not move to first order: cubic symmetry makes $\tau_z$ and its two partners rotated by $120^\circ$ in orbital space equivalent, and the three sum to zero, so the average of $-f'_n\tau_{nn}$ vanishes. The criterion becomes $\lambda\chi>1$. Without mixing $\tau_{nn}^2=1$, the second sum drops out, and $\chi=N$, with $N$ averaged thermally around the Fermi level.

**Q.** A softening argument says that the metal leaves the cubic structure. It does not say that it ends as a semiconductor. Where does the gap come from?

**A.** From finite distortions, and a flat density of states shows it in closed form. Spread the four states per Fe evenly over a width $W$, so $N=4/W$, and take zero temperature with the Fermi level at mid-band. While the split bands overlap, $P=4\Delta/W$. It reaches its largest value, 2, at $\Delta=W/2$, where the lower band is full and the upper empty. Up to there the electrons have gained $\int_0^{W/2}(4\Delta/W)\,d\Delta=W/2$. Beyond it they gain a further $2(\Delta-W/2)$. Hence for $\Delta\ge W/2$

$$E(\Delta)-E(0)=\frac{\Delta^2}{2\lambda}-2\Delta+\frac W2 .$$

The derivative $\Delta/\lambda-2$ vanishes at $\Delta=2\lambda$. This lies in the allowed range if $2\lambda\ge W/2$, that is if $\lambda N\ge1$: the same condition as for the softening. This coincidence belongs to the flat band. For the three-dimensional band treated below, the uniform pattern softens at $\lambda\approx0.14$ eV but opens a gap only just above 0.3 eV, and the alternating pattern softens at 0.11 eV but opens a gap only near 0.2 eV; in between, the distorted state is still a metal. The energy gain is

$$E(0)-E(2\lambda)=2\lambda-\frac W2=2\left(\lambda-\frac1N\right).$$

The top of the lower band is at $W/2-\Delta$ and the bottom of the upper one at $-W/2+\Delta$, so the gap is

$$E_{\rm gap}=2\Delta-W=4\lambda-W=4\left(\lambda-\frac1N\right).$$

At fixed $\lambda$, a larger $N$ raises both. The physical reason is that a narrow band has little kinetic energy to lose when one orbital is emptied. With $W=1.2$ eV and $\lambda=0.4$ eV, $N=3.33$ states/eV and $\lambda N=1.33$. The splitting parameter is $\Delta=0.8$ eV, the gain $0.8-0.6=0.2$ eV per Fe, and the gap $1.6-1.2=0.4$ eV.

**Q.** Then may I say that a high density of states causes the transition?

**A.** Only together with the coupling and the stiffness. Keep $N=3.33$ states/eV and reduce $\lambda$ to 0.25 eV, by a stiffer lattice or a weaker coupling. Then $\lambda N=0.83$, and filling the levels explicitly puts the minimum at $\Delta=0$. A high $N$ is not sufficient.

Nor is it strictly necessary. Let the total density of states vanish linearly at the Fermi level, $16|\varepsilon|/W^2$ for $|\varepsilon|<W/2$; its integral is again four. Each orbital carries half of it. The split orbitals differ in population by the states between $-\Delta$ and $\Delta$ in one orbital:

$$P=\int_{-\Delta}^{\Delta}\frac{8|\varepsilon|}{W^2}d\varepsilon=\frac{8\Delta^2}{W^2},\qquad
E(\Delta)-E(0)=\frac{\Delta^2}{2\lambda}-\frac{8\Delta^3}{3W^2}$$

for $\Delta\le W/2$. The energy first rises. Its maximum is where $\Delta/\lambda=8\Delta^2/W^2$, at $\Delta_b=W^2/8\lambda$, and is inside the range if $W<4\lambda$. The barrier is

$$\frac{W^4}{128\lambda^3}-\frac{W^4}{192\lambda^3}=\frac{W^4}{384\lambda^3}.$$

At $\Delta=W/2$ the electrons have gained $W/3$, and beyond it they gain $2(\Delta-W/2)$ more. The minimum at $\Delta=2\lambda$ then lies below the cubic state by $2\lambda-2W/3$, which is positive if $W<3\lambda$. For $W=0.9$ eV and $\lambda=0.4$ eV the barrier is 0.027 eV and the gain 0.2 eV per Fe. Such a cubic metal is metastable with $N=0$. With $\lambda N>1$ there is no barrier at $\Delta=0$, although a sharply peaked density of states can leave one between a weakly distorted minimum and the gapped state; the final energy depends on the whole band.

**Q.** Can you do this for an actual three-dimensional band?

**A.** Put the doublet on the fcc lattice of Fe atoms. With $c_i=\cos(k_ia/2)$ the Hamiltonian is

$$h=4t(c_xc_y+c_yc_z+c_zc_x)+4t_o\left[\left(c_xc_y-\tfrac12c_yc_z-\tfrac12c_zc_x\right)\tau_z+\tfrac{\sqrt3}{2}(c_yc_z-c_zc_x)\tau_x\right].$$

Here $t$ is the hopping common to both orbitals, $t_o$ its orbital-dependent part, and $\tau_x$ exchanges the orbitals. I choose $t=0.075$ eV, $t_o=0.010$ eV, $g=4$ eV/Å, $K=40$ eV/Å$^2$ and 300 K. Then $\lambda=16/40=0.4$ eV. For $t_o=0$ the band runs from $-4t$ to $12t$, a width of 1.2 eV.

The cubic metal has $N=7.02$ states/eV per Fe, about twice the flat-band value for the same width, because a three-dimensional band concentrates its states in part of its width; here about two thirds lie in the lowest third, where the Fermi level falls. The response formula gives $\chi=6.97$ eV$^{-1}$. The second difference of the free energy, with steps of 0.001 eV in $\Delta$, gives the same 6.97 eV$^{-1}$. With $t_o=0$ that difference and $N$ agree at 6.90 eV$^{-1}$. Thus $\lambda\chi=2.79$, well beyond the threshold.

If every Fe site distorts alike, the minimum is at $|\Delta|=0.80$ eV, or $Q=0.80/4=0.20$ Å. This uniform pattern is a reference case: fluorite has no zone-centre atomic mode of $e_g$ symmetry, so stretching all cages alike is a homogeneous tetragonal strain, which would also change the hoppings that I hold fixed. The lower band is full and its average hopping energy is nearly zero, so the energy is about $-2\Delta+\Delta^2/2\lambda=-1.6+0.8=-0.8$ eV. The cubic metal is at $-0.40$ eV, which leaves a gain of 0.40 eV per Fe. The gap is about 0.36 eV for $\Delta>0$ and 0.32 eV for $\Delta<0$, the two signs having practically the same energy; for $t_o=0$ it would be $2\Delta-W=0.40$ eV.

**Q.** But $\beta$-FeSi$_2$ has a much larger cell than fluorite. Why would the sites not all distort alike?

**A.** Let the sign of the splitting alternate between successive (001) layers of Fe, the simplest pattern with an enlarged cell. An electron in the lower orbital of one site then finds the same orbital on a neighbour in the next layer empty and higher by $2\Delta$. Virtual hopping into it lowers the energy by $t^2/2\Delta$. There are eight such neighbours and two electrons per site, so the extra gain is about

$$2\times8\times\frac{t^2}{2\Delta}=\frac{8t^2}{\Delta}=\frac{8\times0.0056}{0.8}\simeq0.06\ \text{eV per Fe}.$$

In the uniform pattern that hop is blocked, because the neighbour's lower orbital is full.

The bands narrow as well. For $t_o=0$, alternation couples $\mathbf k$ to the wave vector at which $c_z$ changes sign. Write $\varepsilon_\parallel=4tc_xc_y$ for hopping within a layer and $\varepsilon_\perp=4tc_z(c_x+c_y)$ for hopping between layers. The two coupled levels are $\varepsilon_\parallel\pm\varepsilon_\perp$, with coupling $\Delta$, so

$$E=\varepsilon_\parallel\pm\sqrt{\Delta^2+\varepsilon_\perp^2}.$$

The upper branch is lowest at $-4t+\Delta$, where $c_xc_y=-1$ and hence $\varepsilon_\perp=0$. The lower branch is highest at $4t-\Delta$, where $c_xc_y=1$ and $c_z=0$. The gap is $2\Delta-8t$ instead of $2\Delta-16t$.

Minimizing the free energy with $t_o$ included gives $\Delta=0.77$ eV, $Q=0.19$ Å, a gain of 0.45 eV per Fe and a gap of 0.83 eV. The gain exceeds the uniform one by 0.05 eV, close to the estimate. The formula for $t_o=0$ would give $1.55-0.60=0.95$ eV for the gap; orbital-dependent hopping takes away the rest. So this model, with the same $g$ and $K$ assumed for both patterns, prefers the alternating pattern to the uniform one. It does not single out this order: another pattern with eight opposite neighbours ties within 0.001 eV, and a random choice of signs lies only about 0.011 eV per Fe higher, less than $k_BT\ln2=0.018$ eV at 300 K. The model also omits the change of bond length. If $e_\pi\propto d^{-n}$, the doublet centre $\tfrac{16}{3}e_\pi$ shifts by $\tfrac{16}{9}n\,e_\pi s$, that is $n/2$ times $\Delta=\tfrac{32}{9}e_\pi s$, with opposite sign on alternate layers. That term drives charge from one layer to the other and could only be treated together with the Coulomb repulsion. The model does not derive the $\beta$ pattern, which has two kinds of Fe site and several independent displacements.

**Q.** What, then, protects CoSi$_2$?

**A.** It has 17 valence electrons, which with the filling assumed above and a rigid band puts three in the doublet. There is a general bound within this model. Let $P_{\max}$ be the largest possible population difference. The electrons cannot gain more than $P_{\max}\Delta$, because their undistorted energy is already minimal. So

$$F(\Delta)-F(0)\ge\frac{\Delta^2}{2\lambda}-P_{\max}\Delta\ge-\frac{\lambda P_{\max}^2}{2},$$

the last step being the minimum at $\Delta=\lambda P_{\max}$. Two electrons can give $P_{\max}=2$. With three, the lower orbital holds two and the upper must hold one, so $P_{\max}=1$. The bound falls fourfold, from 0.8 to 0.2 eV per Fe at $\lambda=0.4$ eV.

With the hopping and $\lambda$ held fixed, the uniform distortion now gains 0.02 eV per Fe instead of 0.40 eV. The density of states has also dropped, to 3.26 states/eV. The model still distorts, to $|\Delta|=0.35$ eV, in line with $\lambda N=1.30$, which exceeds one. The alternating pattern gains 0.04 eV. These values depend on the sign chosen for the hopping: with the signs of $t$ and $t_o$ reversed the half-filled results are unchanged, but three electrons give $N=8.4$ states/eV and a uniform gain of 0.13 eV. The fourfold fall of the bound is independent of that choice. The gain falls for either sign, but with the signs reversed $\lambda\chi$ rises from 2.8 to 3.3. The model therefore gives the trend toward CoSi$_2$ only in the energy gain, and it does not prove that CoSi$_2$ stays cubic. With three doublet electrons per metal atom and one metal atom per cell, the nonmagnetic distorted state is still a metal: one and a half bands are filled. Electron counting alone would not forbid a gap in a cell with an even number of CoSi$_2$ units.

**Q.** How far can I trust these numbers for real FeSi$_2$?

**A.** The gap of $\beta$-FeSi$_2$ is roughly 0.8 eV. The model's 0.83 eV is of that size because I chose parameters in that regime, so it is not a prediction. The displacement of 0.2 Å likewise follows from the chosen $g$ and $K$, which are not measured quantities here. For a lattice constant near 5.4 Å it is a cage stretch of about 15%, where, for $e_\pi=0.3\,e_\sigma$, the cage splitting lies 11% above the linear value for a stretch and 13% below it for a compression. These deviations depend strongly on the ratio: 58% above and 65% below for $e_\pi=0.1\,e_\sigma$, and 12% below and 12% above for the pi term alone. The cage formula would also need $e_\pi\simeq1.5$ eV, which shifts the $e_g$ level by about 8 eV, to give $g=4$ eV/Å; it shows that the coupling is linear, not that it is this large. I would not assign $N=7$ states/eV to the real compound, whose hybridized bands need not form one isolated peak. Another assumption that may fail is the weak orbital dependence of the hopping. Raising $t_o$ from 0.010 to 0.030 eV, with the other parameters fixed, lowers the gap of the alternating state to 0.59 eV and its gain to 0.43 eV per Fe. The gap is thus uncertain by tenths of an eV, while the instability survives this change. The pi overlap itself points further away: second-order hopping through a single Si p level gives $t=-\tfrac49e_\pi$, $t_o=\tfrac89e_\pi$ and a width $\tfrac{128}{9}e_\pi$. Scaled to a width of 1.28 eV at $\lambda=0.4$ eV, this band has $\lambda\chi=2.7$ for the uniform and 2.3 for the alternating pattern, and an alternating gap of 0.29 eV. In this band the uniform pattern gains more than the alternating one, 0.35 against 0.32 eV per Fe, so the preference for alternation found above does not hold for every hopping. With $e_\pi=1.5$ eV the same estimate gives a width near 21 eV and $\lambda\chi$ of about 0.15. The pi overlap alone therefore cannot supply both the narrow band and the chosen $g$; they are independent inputs.

**Q.** Could heat bring the cubic metal back?

**A.** Not through the electrons alone in this model. Thermal entropy favours the metal, and at 1200 K the gain of the alternating state has fallen from 0.45 to 0.35 eV per Fe. Local stability against the uniform distortion, $\lambda\chi<1$, returns only above about 4200 K, and against the alternating one above about 4400 K, far beyond melting. The real compound does change near 1200 K, roughly, but to the metallic tetragonal $\alpha$ phase, which has a different structure and is deficient in Fe. The model does not contain that phase.

Quantum motion of the Si atoms does not undo the distortion either. With the mass of two Si atoms per Fe, the bare spring constant $K$, without the electronic softening, gives a quantum of $\hbar\omega=55$ meV and a zero-point spread of 0.026 Å, small beside 0.19 Å.

**Q.** A high density of states also invites ferromagnetism. Why does the crystal not choose that?

**A.** This is a serious competitor. Let the two electrons have parallel spins in the cubic structure. They fill both orbitals for one spin, so the mean band energy is zero. With a Stoner exchange energy $-Im^2/4$ and a moment $m=2$ Bohr magnetons, the total is $-I$. The alternating distorted state has $-0.40-0.45=-0.85$ eV. The two tie at $I=0.85$ eV. There the exchange splitting $Im=1.7$ eV exceeds the band width of 1.28 eV, so this ferromagnet is itself an insulator. If the spin direction alternates between (001) layers, the magnetic state gains from virtual hopping as the alternating distortion does, and the tie moves down to $I=0.80$ eV.

Exchange parameters of 3d metals are of comparable size, roughly 0.9 eV, and mixing with Si states reduces the effective value. The Stoner form also leaves out the cost of pairing: in an atomic picture two electrons in one $e_g$ orbital lie $3J$ above the parallel-spin pair, which would put the tie near $J\approx0.3$ eV, well below free-ion 3d values. The model alone therefore cannot exclude a magnetic state. That bulk FeSi$_2$ takes the nonmagnetic semiconducting route is an observed fact which it accommodates, given a sufficiently reduced $I$.

**Q.** Yet fluorite-type FeSi$_2$ can be grown as a thin film on silicon. Does that contradict the argument?

**A.** Not necessarily, because the argument concerns a crystal free to distort, but the model does not explain the films. A film locked to a cubic substrate pays more for a homogeneous strain such as the uniform pattern, which acts like a larger $K$ for that pattern. In the example, local stability against the uniform distortion needs $K>g^2\chi=16\times6.97\simeq110$ eV/Å$^2$. The alternating pattern has the larger response, 9.07 eV$^{-1}$, and needs $K>145$ eV/Å$^2$, more than three and a half times the chosen value; a modulation at three quarters of that wave vector responds slightly more, about 9.35 eV$^{-1}$, and needs about 150 eV/Å$^2$. Clamping the homogeneous strain does not supply this: the alternating pattern is a zone-boundary displacement that couples to strain only at order $Q^2$, so at zero misfit its harmonic $K$ is unchanged. A misfit strain shifts $K$ linearly through this same coupling, but for ordinary anharmonicity by only a few percent per percent of misfit, so a stiffening of the size needed would have to come from the interface itself. A barrier like the one derived above, or a strain that broadens the d peak, could also contribute; for the real films I offer these as conjectures.

What the model does establish is conditional, and it neglects the repulsion between electrons. If the half-filled d states are narrow, couple linearly to the Si displacements, and satisfy $\lambda\chi>1$, the cubic nonmagnetic metal lowers its energy by distorting. If the final splitting also exceeds the remaining bandwidth, the product is a semiconductor. The main values are in the numerical output.

## Numbers as computed

```
INPUTS (chosen model parameters)
hopping t = 0.075 eV; orbital-dependent part = 0.010 eV
coupling g = 4.0 eV/angstrom; K = 40.0 eV/angstrom^2
lambda = g^2/K = 0.400 eV; temperature = 300 K
CAGE (units of the sigma interaction; pi/sigma = 0.3)
e_g level = 1.600; t2g level = 3.200
summed e_g sigma weight in perfect cube = 0.000
e_g splitting at 0.1% and 0.2% stretch = 0.002135, 0.004274
FLAT DENSITY OF STATES
width W = 1.200 eV; N = 3.333 states/eV/Fe
lambda*N = 1.333; Delta = 0.800 eV
gain = 0.200 eV/Fe; gap = 0.401 eV
stiff case: lambda = 0.250 eV, lambda*N = 0.833, Delta = 0.000 eV
DENSITY OF STATES VANISHING AT THE FERMI LEVEL
width = 0.900 eV; barrier = 0.0267 eV/Fe; gain = 0.200 eV/Fe
FCC DOUBLET, CUBIC METAL
N(E_F), thermal average = 7.018 states/eV/Fe
same on denser mesh = 7.019 states/eV/Fe
response chi = 6.969 /eV; from free energies = 6.969 /eV
no mixing: N = 6.899 /eV; from free energies = 6.899 /eV
lambda*chi = 2.787
free energy of cubic metal = -0.4031 eV/Fe
FCC DOUBLET, UNIFORM DISTORTION
|Delta| = 0.800 eV; |Q| = 0.200 angstrom
gain = 0.398 eV/Fe; gap = 0.365 eV
FCC DOUBLET, ALTERNATING DISTORTION
|Delta| = 0.774 eV; |Q| = 0.194 angstrom
gain = 0.451 eV/Fe; gap = 0.833 eV
elastic cost = 0.750 eV/Fe
ONE MORE ELECTRON PER FE (uniform distortion)
N(E_F) = 3.260 states/eV/Fe; |Delta| = 0.354 eV
gain = 0.021 eV/Fe; upper bound = 0.200 eV/Fe
NEGLECTED EFFECTS
gain at 1200 K, alternating = 0.355 eV/Fe
local cubic stability restored above = 4170 K
orbital-dependent hopping 0.030 eV: gain = 0.428 eV/Fe, gap = 0.593 eV
exchange parameter for magnetic tie = 0.854 eV
bare Si mode quantum = 54.6 meV; zero-point spread = 0.026 angstrom
```
